## Appendix A. Inferring the noise and the optimal step of a finite-difference vertex

### A.1 Model and conventions

In the AlB$_2$ structure of MgB$_2$, boron forms planar honeycomb nets. The zone-centre E$_{2g}$ displacement considered here moves the two boron atoms of a cell by $u/2$ each and in opposite directions along one B–B bond, so that this bond lengthens by $u$; magnesium stays at rest. Let $f(u)$ be the energy of a $\sigma$-band state at fixed wave vector, for a state that can be followed differentiably through $u=0$. By the Hellmann–Feynman theorem

$$g\equiv f'(0)=\langle\psi|\,\partial H/\partial u\,|\psi\rangle ,$$

which is the diagonal electron-phonon vertex per unit displacement. Here $H$ is the one-electron Hamiltonian, including the response of its potential to $u$. Multiplying $g$ by a fixed zero-point length scales the vertex and its error alike and leaves the optimal step unchanged.

The nonlinear coupling is modelled by a cubic on the sampled range:

$$f(u)=f(0)+gu+\tfrac12 su^2+\tfrac16 tu^3 .$$

Each computed energy carries an error $\eta$ with $|\eta|\le\delta$. The central and forward quotients are then

$$C(u)=\frac{f(u)-f(-u)}{2u}+\frac{\eta_+-\eta_-}{2u}=g+\frac{tu^2}{6}+\frac{\eta_+-\eta_-}{2u},$$

$$F(u)=\frac{f(u)-f(0)}{u}+\frac{\eta_+-\eta_0}{u}=g+\frac{su}{2}+\frac{tu^2}{6}+\frac{\eta_+-\eta_0}{u}.$$

The noise terms lie within $\pm\delta/u$ and $\pm2\delta/u$, respectively.

### A.2 Data and problem

The following readings are made for the exercise. Each quotient was evaluated on many shifted integration grids, and the table lists its largest and smallest values, rounded to 0.001 eV/Å. It is a premise that the grids reach both ends of each noise interval.

| Quotient | Step (Å) | Largest (eV/Å) | Smallest (eV/Å) |
|---|---:|---:|---:|
| $C(u_1)$ | 0.01 | 12.422 | 12.371 |
| $C(u_2)$ | 0.08 | 12.179 | 12.173 |
| $F(u_2)$ | 0.08 | 13.606 | 13.594 |

**Problem.** Find $g$, $s$, $t$ and $\delta$ with bounds on their errors. Then find the step that minimises the worst-case error of a central quotient taken on a single grid, and compare its accuracy with that of a forward quotient.

### A.3 Inference of the parameters

Let $m_1$, $m_2$ and $m_F$ be the midpoints of the three pairs, and $w_1$, $w_2$ and $w_F$ their half-widths. The noise intervals are symmetric, so the midpoints contain no noise term:

$$m_1=g+\frac{tu_1^2}{6},\qquad m_2=g+\frac{tu_2^2}{6},\qquad m_F=m_2+\frac{su_2}{2}.$$

Solving these equations gives

$$t=\frac{6(m_2-m_1)}{u_2^2-u_1^2},\qquad g=\frac{u_2^2m_1-u_1^2m_2}{u_2^2-u_1^2},\qquad s=\frac{2(m_F-m_2)}{u_2}.$$

The half-widths give three estimates of the noise bound:

$$\delta=u_1w_1,\qquad \delta=u_2w_2,\qquad \delta=\tfrac12u_2w_F .$$

Let $\rho$ be half the rounding unit. Each reading is wrong by at most $\rho$, and so is each midpoint and each half-width. The triangle inequality then yields

$$\Delta t=\frac{12\rho}{u_2^2-u_1^2},\qquad \Delta g=\rho\,\frac{u_2^2+u_1^2}{u_2^2-u_1^2},\qquad \Delta s=\frac{4\rho}{u_2}.$$

The error bounds of the three noise estimates are $u_1\rho$, $u_2\rho$ and $u_2\rho/2$. The small step therefore fixes $\delta$ most tightly, and its estimate is adopted.

| Parameter | Value | Error bound |
|---|---:|---:|
| $g$ (eV/Å) | 12.4000 | 5.2 × 10⁻⁴ |
| $s$ (eV/Å$^2$) | 35.6 | 0.025 |
| $t$ (eV/Å$^3$) | −210 | 0.95 |
| $\delta$ (meV) | 0.255 | 0.0050 |

The other two estimates of $\delta$ are 0.240 meV and 0.240 meV. Both agree with the adopted value within their own error bounds. The four parameters reproduce all six readings within the rounding error.

### A.4 Optimal central step

On a single grid the noise has an unknown sign. The worst-case error of the central quotient is

$$E_C(u)=\frac{|t|u^2}{6}+\frac{\delta}{u}.$$

Its derivative, $|t|u/3-\delta/u^2$, changes from negative to positive at

$$u_C=\left(\frac{3\delta}{|t|}\right)^{1/3}.$$

Inserting $\delta=|t|u_C^3/3$ gives the minimum

$$E_C(u_C)=\tfrac12|t|u_C^2=\tfrac12\left(9\delta^2|t|\right)^{1/3}.$$

At fixed $t$ the attainable error thus scales as $\delta^{2/3}$. The inferred parameters give $u_C=$ 0.0154 Å and $E_C(u_C)=$ 0.0249 eV/Å.

With the compiled lattice constant $a=$ 3.0834 Å at 300 K (Loa 2002), the B–B distance is $a/\sqrt3=$ 1.78 Å. The optimal step lengthens the chosen bond by 0.864 percent.

Taking logarithms and differentiating carries the data errors through to first order:

$$\frac{\Delta u_C}{u_C}\le\frac13\left(\frac{\Delta\delta}{\delta}+\frac{\Delta t}{|t|}\right),\qquad
\frac{\Delta E_C}{E_C}\le\frac23\frac{\Delta\delta}{\delta}+\frac13\frac{\Delta t}{|t|}.$$

The bounds are 1.2 × 10⁻⁴ Å for the step and 3.6 × 10⁻⁴ eV/Å for the minimum error.

To leading order, a small relative error in the step raises the worst-case error by a fraction equal to its square. With $x=u/u_C$,

$$\frac{E_C(u)}{E_C(u_C)}=\frac13\left(x^2+\frac2x\right)=1+(x-1)^2+O\!\left((x-1)^3\right).$$

The first-order bound on the relative step error is 0.0080. A deviation of that size raises the worst-case error by a fraction of 6.5 × 10⁻⁵. At the two tabulated steps, $u_1$ and $u_2$, the ratio is 1.17 and 9.14: noise is the larger term at the first, truncation at the second.

### A.5 Comparison with the forward quotient

The data give $s>0$ and $t<0$. For $0<u\le u_2$ the forward truncation error is $u(s-|t|u/3)/2$, which is positive for the inferred parameters. The worst-case error is therefore

$$E_F(u)=\frac{su}{2}-\frac{|t|u^2}{6}+\frac{2\delta}{u}.$$

Define $s_-=s-|t|u_2/3$. On this range

$$\frac{s_-u}{2}+\frac{2\delta}{u}\le E_F(u)\le\frac{su}{2}+\frac{2\delta}{u}.$$

The upper expression is smallest at $u_F=2\sqrt{\delta/s}$, which lies inside the range. Minimising both sides gives

$$2\sqrt{\delta s_-}\le\min_{0<u\le u_2}E_F(u)\le2\sqrt{\delta s}.$$

With $s$, $t$ and $u_2$ fixed, the best forward error is of order $\delta^{1/2}$ as $\delta\to0$.

For the inferred parameters $u_F=$ 0.00535 Å, and the best forward error lies between 0.175 and 0.191 eV/Å. Even the lower limit exceeds the best central error, by a factor of 7.04. Reducing $\delta$ by a factor of 8 lowers the best central error by a factor of 4, but the upper limit of the best forward error by a factor of $2\sqrt2$.

The error bound $\Delta g$ in A.3 is smaller than $E_C(u_C)$ because the inference cancels the noise through the midpoints and the cubic term through two steps. A single central quotient on one grid has neither cancellation, and for it $u_C$ is the step with the smallest worst-case error.